Bottom-up trench fill: the cost of ignoring precursor access

A long trench has width w and height H ≫ w, with y measured up from the floor. An inhibitor sets the saturated growth per cycle on each wall to g = g₀(1 − ay/H), with 0 < a < 1. We take the wall slope as gentle, omit growth and uptake on the floor, treat the cycle count N as continuous, and let the co-reactant step saturate at every height.

Our model of plasma-inhibited SiN fill has w = 15 nm and a = 0.3, with assumed values H = 150 nm and g₀ = 0.05 nm. The precursor exposure per cycle is fixed at an assumed 10 times that which saturates the empty trench.

The wrong attempt

This argument is wrong. The exposure is ample, so every height grows in every cycle and the gap is

s = w − 2Ng₀(1 − ay/H).  (1)

Setting s = 0 gives the closure height

y* = (H/a)(1 − N₀/N), for N ≥ N₀ = w/(2g₀).  (2)

The bottom closes at N₀ = 150, and y* reaches H at N₀/(1 − a) = 214. Wrong answer: the trench is then full, with no void.

The symptom

Assume Knudsen-type transport with diffusivity D = cs, where c is a constant speed. For unit trench length, the diffusion resistance between the mouth and height y is

R(y) = ∫ from y to H of dy′/(cs²).

At N = N₀, equation (1) gives s = (aw/H)y, so R = H²(1/y − 1/H)/(ca²w²). This diverges as y → 0. The supply vanishes at the bottom, where the attempt has the walls growing at full rate.

The faulty line

The fault is applying (1) at every height. It credits each height with N saturated cycles, on the strength of an exposure judged in the empty trench.

The mended derivation

Hold the mouth at precursor number density n for a pulse of duration t. Assume quasi-steady diffusion and instant reaction with free sites, so that a sharp saturation front descends during each pulse and the walls below it do not grow. With ρ molecules consumed per film volume, the flow n/R advances the front according to 2ρg|dy| = (n/R)dt. It reaches height Y when

nt = ∫ from Y to H of 2ρgR dy.  (3)

Define the scaled exposure E = ntcw²/(2ρg₀H²). Saturating the empty trench (s = w, Y = 0) takes E₀ = 1/2 − a/6, so our pulse has E = 4.50.

Narrowing raises R, so once the front fails to reach the floor, Y rises from cycle to cycle. Walls above it have missed no cycle, and (1) holds there.

Put ν = N/N₀, and let sₘ = w[1 − ν(1 − a)] be the gap at the mouth. Above the front, ds/dy = θ = awν/H, so R = (1/s − 1/sₘ)/(cθ) and g = g₀(1 − s/w)/ν. With x = s/sₘ, m = sₘ/w and r = s(Y)/sₘ, equation (3) becomes

a²ν³E = ∫ from r to 1 of (1 − mx)(1/x − 1) dx
      = ln(1/r) − (1 − r) − m(1 − r)²/2.  (4)

The right side diverges as r → 0. At finite E the front therefore stops where the gap is still open, and the gap below it stays frozen as a void. The closure law (2) is the limit E → ∞. The mouth misses no cycle and still seals at N₀/(1 − a).

The size of the error

Solving (4) with Y = 0 shows that growth at the bottom stops at N = 124, before the predicted closure at 150. The model's void is 2.6 nm wide at the floor, or 17% of the trench width, where the attempt gave zero. With Y = H/2, growth stops at N = 166 and leaves 0.87 nm. The mouth seals over this void at N = 214.

Limiting the void width at the floor to 0.3 nm requires, by (4), an exposure of 44 E₀, which is 4.4 times the one supplied.